# Where an equilibrium Schottky barrier switches between two interface terminations

## Question

I have model data for a metal contact on HfO$_2$(001), roughly in the regime of a gold electrode. Two terminations compete. One is stoichiometric (S); the other (R) has one more oxygen atom in each interface cell of area $A=0.13\ \mathrm{nm^2}$. Their interface energies depend linearly on $x$, the oxygen chemical potential measured from half an O$_2$ molecule at 0 K, zero-point energy included:

$$\gamma_S=12.0\ \mathrm{eV/nm^2},\qquad \gamma_R=3.0\ \mathrm{eV/nm^2}-\frac{x}{A}.$$

The electron barriers, conduction-band edge minus Fermi level at the interface, are $\Phi_S=2.6$ eV and $\Phi_R=3.4$ eV.

I can equate the two lines, but I do not see what happens to the barrier. The energies vary smoothly with $x$, so should I interpolate between the two barriers? Why is one line flat? And what does the crossing mean for an anneal in dilute oxygen at 700 K?

## Answer

Do not interpolate. The interface energy decides which structure is present, and each structure brings its own barrier. The lowest energy is continuous at the crossing, but the structure that provides it changes there.

### Why the energies are straight lines

Take a periodic cell with a metal slab, an oxide slab and two equivalent interfaces. Let $G$ be its free energy and $N_M,N_{\rm Hf},N_O$ its atom numbers. The interface energy is what remains after paying for every atom at its reservoir price:

$$\gamma=\frac{G-N_M g_M-N_{\rm Hf}\mu_{\rm Hf}-N_O\mu_O}{2A}.$$

Here $g_M$ is the bulk metal free energy per atom, and the 2 counts the interfaces. The hafnium and oxygen potentials are not independent, because the interface is in equilibrium with bulk HfO$_2$, whose free energy per formula unit is $g_{\rm ox}$:

$$\mu_{\rm Hf}+2\mu_O=g_{\rm ox}.$$

Substituting $\mu_{\rm Hf}=g_{\rm ox}-2\mu_O$ gives

$$\gamma=\frac{G-N_Mg_M-N_{\rm Hf}g_{\rm ox}-(N_O-2N_{\rm Hf})\mu_O}{2A}.$$

For a fixed structure, $G$ and the atom numbers do not depend on the reservoir. With $\mu_O=\mu_O^{\rm ref}+x$, the slope is therefore

$$\frac{d\gamma}{dx}=-\frac{N_O-2N_{\rm Hf}}{2A}.$$

Now count atoms. Along (001) of the cubic structure, planes with one Hf per cell alternate with planes of two O. Suppose the slab has $m$ Hf planes.

- If full oxygen planes end it on both sides, $N_O=2(m+1)$. The excess $N_O-2N_{\rm Hf}$ is 2, or $+1$ per interface. This is R.
- If each end plane has only one O, $N_O=2(m-1)+2=2m$. The excess is zero. This is S, and its line is flat.
- If Hf planes end the slab, $N_O=2(m-1)$, so the excess is $-1$ per interface. This line rises with $x$.

A flat line does not mean that S contains no oxygen. It means that S can be built from whole HfO$_2$ units, without exchanging extra oxygen with the gas.

### The crossing

Let R have $n>0$ more oxygen atoms per cell than S, and write $\phi_S,\phi_R$ for the energies at $x=0$. Equality of the two lines requires

$$\phi_S=\phi_R-\frac{n x^*}{A}.$$

Moving the $x^*$ term to the left and $\phi_S$ to the right, then multiplying by $A/n$, gives

$$\boxed{x^*=\frac{A(\phi_R-\phi_S)}{n}}$$

To see which side is which, subtract the lines and use $A(\phi_R-\phi_S)=nx^*$:

$$A(\gamma_R-\gamma_S)=A(\phi_R-\phi_S)-nx=n(x^*-x).$$

For $x>x^*$ this is negative and R is stable; for $x<x^*$ S is stable. Oxygen-rich conditions favour the structure with more oxygen.

For your data,

$$x^*=0.13\times(3.0-12.0)\ \mathrm{eV}=-1.17\ \mathrm{eV},$$

and the common energy is $\gamma^*=12.0\ \mathrm{eV/nm^2}=1.92\ \mathrm{J/m^2}$. The slope of $\gamma_R$ is $-1/0.13=-7.69$ per nm$^2$, so a change of 0.1 eV in $x$ separates the lines by 0.77 eV/nm$^2$:

| $x$ (eV) | $\gamma_S$ (eV/nm²) | $\gamma_R$ (eV/nm²) | Barrier (eV) |
|---:|---:|---:|---:|
| −1.37 | 12.00 | 13.54 | 2.6 |
| −1.27 | 12.00 | 12.77 | 2.6 |
| −1.07 | 12.00 | 11.23 | 3.4 |
| −0.97 | 12.00 | 10.46 | 3.4 |

### Why the barrier jumps

Let $\bar V_{\rm ox}$ and $\bar V_M$ be the average electron potential energies in the two bulk regions beside the interface. The barrier can be split as

$$\Phi=(E_c-\bar V_{\rm ox})-(E_F-\bar V_M)+(\bar V_{\rm ox}-\bar V_M).$$

The first two brackets are bulk properties, the same for both terminations. The last is the potential lineup, which depends on the charge distribution at the interface and hence on its atoms. Subtracting the two cases leaves

$$\Phi_R-\Phi_S=(\bar V_{\rm ox}-\bar V_M)_R-(\bar V_{\rm ox}-\bar V_M)_S=0.8\ \mathrm{eV}.$$

If the calculated conduction-band edge needs a bulk correction, both barriers move by the same amount and the step stays. An error in the lineup itself need not cancel.

Neither barrier contains $x$ while its structure is fixed. The equilibrium prediction is thus

$$\Phi_{\rm eq}(x)=\begin{cases}2.6\ \mathrm{eV},&x<-1.17\ \mathrm{eV},\\3.4\ \mathrm{eV},&x>-1.17\ \mathrm{eV}.\end{cases}$$

At $x=x^*$ the phases can coexist in any proportion, apart from the cost of their boundaries, so no single barrier is defined. If the interface is instead closed, with a fixed mean excess of $c$ oxygen atoms per cell and $0<c<n$, conservation requires $n f_R=c$. The area fraction of R is then $f_R=c/n$. It varies continuously with oxygen content, but each region keeps its own barrier.

### Is this crossing allowed?

The metal and the oxide must both survive at $x^*$. The condensed phases are treated here with fixed formation energies. Measure the Hf potential from hafnium metal, so that $\Delta\mu_{\rm Hf}+2x=\Delta H_f$, with a rough $\Delta H_f=-12$ eV per HfO$_2$. If the electrode gains $h=2$ eV for each Hf it takes up, a model value, stability against that reaction needs $\Delta\mu_{\rm Hf}\le-h$. Therefore

$$2x=\Delta H_f-\Delta\mu_{\rm Hf}\ge\Delta H_f+h,\qquad x\ge\frac{-12+2}{2}\ \mathrm{eV}=-5\ \mathrm{eV}.$$

I take $x=0$ as the upper end, assuming that no gold oxide forms first. The crossing lies inside this window.

A third termination could still be lower. For the Hf-ended one there is a useful bound. Inside the window an interface energy should not be negative: otherwise the two materials could lower their energy by forming a stack with many well-separated interfaces, and would not be stable bulk phases. This argument leaves out coherency strain. With $\gamma_{\rm Hf}(-5\ \mathrm{eV})\ge0$ and slope $+1/A$,

$$\gamma_{\rm Hf}(x)\ge\frac{x+5\ \mathrm{eV}}{A}.$$

It can lie below $\gamma_S$ only if $x<-5+0.13\times12=-3.44$ eV. That is a bound, not a predicted second crossing, but it keeps this competitor away from $-1.17$ eV.

A reconstruction T with intermediate oxygen excess $\nu$, $0<\nu<n$, is more dangerous. Suppose it lies $\epsilon>0$ below $\gamma^*$ at $x^*$, and put $y=x-x^*$. Then

$$\gamma_S=\gamma^*,\qquad \gamma_T=\gamma^*-\epsilon-\frac{\nu y}{A},\qquad \gamma_R=\gamma^*-\frac{ny}{A}.$$

Equating S with T gives $y=-A\epsilon/\nu$; equating T with R gives $y=A\epsilon/(n-\nu)$. Between these points T is lowest, over a width

$$A\epsilon\left(\frac1\nu+\frac1{n-\nu}\right)=\frac{nA\epsilon}{\nu(n-\nu)}.$$

The single jump then becomes two, with the barrier of T between them. Your two lines cannot exclude this; the intermediate structures have to be calculated.

### Converting the crossing to oxygen pressure

Treat O$_2$ as an ideal gas. Measure molecular energies from the ground state, to match the zero of $x$. For $N$ molecules in volume $V$, with $q=Vq_{\rm int}/\Lambda^3$,

$$\mu_{{\rm O}_2}=-kT\ln\frac qN=-kT\ln\frac{kTq_{\rm int}}{p\Lambda^3},$$

where the second form uses $V/N=kT/p$. One oxygen atom takes half of this potential, $x=\mu_{{\rm O}_2}/2$. Solving for pressure gives

$$p=\frac{kTq_{\rm int}}{\Lambda^3}\exp\!\left(\frac{2x}{kT}\right).$$

The thermal wavelength is $\Lambda=h/\sqrt{2\pi MkT}$, where $h$ is now Planck's constant, not the uptake energy above, and $M$ is the molecular mass of 32 atomic mass units. The internal factor is

$$q_{\rm int}=3\,\frac{kT}{2B}\,\frac1{1-e^{-\varepsilon_v/kT}},\qquad B=\frac{\hbar^2}{2I},\quad I=\frac{Mr^2}{4}.$$

The 3 counts the electronic spin states, and the 2 under $kT$ accounts for the identical nuclei. Using rough molecular values $r=0.121$ nm and $\varepsilon_v=0.196$ eV at 700 K, I get $kT=0.0603$ eV, $\Lambda=0.01166$ nm and $q_{\rm int}\approx528$. At 1 atm these give $x=-0.729$ eV. The pressure ratio needed to reach the crossing follows from the exponential:

$$\frac{p^*}{1\ \mathrm{atm}}=\exp\!\left[\frac{2(-1.1700+0.7292)}{0.06032}\right]\approx4.5\times10^{-7}.$$

Hence $p^*\approx3.4\times10^{-4}$ Torr. At a fixed temperature of 700 K, higher oxygen pressure selects R and the 3.4 eV barrier; lower pressure selects S and 2.6 eV.

This pressure is much less certain than its digits suggest. An error of 1 eV/nm$^2$ in $\phi_R-\phi_S$ moves $x^*$ by 0.13 eV, and $p^*$ by a factor $\exp(2\times0.13/0.0603)\approx74$, up or down. An error in the calculated O$_2$ energy matters too. If the reference per O atom is too high by $\delta$, $\phi_R$ is too low by $n\delta/A$, so $x^*$ is too low by $\delta$.

Vibrations of the added oxygen also enter $\phi_R$. For three modes of quantum $\varepsilon=0.05$ eV,

$$F_{\rm vib}=3\left[\frac{\varepsilon}{2}+kT\ln(1-e^{-\varepsilon/kT})\right]=-0.029\ \mathrm{eV}.$$

If the other modes are unchanged, this shifts $x^*$ by $-0.029$ eV and multiplies $p^*$ by 0.38.

### How sharp is the step?

Consider a patch of $N$ cells that must be wholly S or wholly R. From the energy difference found above, the Boltzmann ratio is

$$\frac{P_R}{P_S}=\exp\!\left[\frac{Nn(x-x^*)}{kT}\right],\qquad P_R=\frac1{1+\exp[-Nn(x-x^*)/kT]}.$$

The values $P_R=0.1$ and $0.9$ correspond to ratios $1/9$ and $9$, so the width between them is

$$\Delta x_{10-90}=\frac{2\ln9\,kT}{Nn}.$$

A rigid patch 10 nm on a side has 769 cells and a width of 0.34 meV at 700 K. Independent single cells have a width of 0.265 eV. In that second limit the composition changes gradually however large the contact is. Crossing energies alone therefore do not prove a sharp switch: neighbouring cells must also prefer to be alike.

A simple model makes this quantitative. Put the cells on a square lattice and charge an energy $w$ for each edge between unlike neighbours. At $x^*$, exchanging S and R leaves the energy unchanged, so this symmetry fixes the jump, if there is one, at $x^*$.

The least $w$ follows from two expansions of the partition function. Set $K=w/(2kT)$ and label the two states $s=\pm1$, so that, up to a constant factor, each neighbour pair has weight $e^{Kss'}$. Grouping configurations by their boundaries gives a sum over closed loops, with weight $e^{-2K}$ per edge. Alternatively, write

$$e^{Kss'}=\cosh K\,(1+ss'\tanh K)$$

and sum over the states. Terms with an odd power of any $s$ vanish, again leaving closed loops, now with weight $\tanh K$ per edge. A large lattice at $K$ is thus related to one at $K'$ by $\tanh K'=e^{-2K}$. If there is a single transition, it must map to itself. With $t=e^{-2K}$,

$$\frac{1-t}{1+t}=t\quad\Rightarrow\quad t^2+2t-1=0\quad\Rightarrow\quad t=\sqrt2-1.$$

Since $t=e^{-w/kT}$, the condition for a macroscopic jump in this nearest-neighbour model is

$$w>kT\ln(1+\sqrt2)=0.053\ \mathrm{eV\ per\ edge}\quad(700\ \mathrm K).$$

Just above this threshold each phase still contains many cells of the other kind. Farther above it, the other kind appears mainly as isolated cells. Each has four unlike edges, so their fraction is about $e^{-4w/kT}$. At $w=2kT$ this estimate is already only $3.4\times10^{-4}$ (the exact value for the model is $3.6\times10^{-4}$), and the switch from S to R is nearly complete. Your data do not include $w$, so this is a further quantity to calculate.

The model also leaves out a long-range effect. The 0.8 eV barrier step means that S and R have different interface dipoles, and like dipoles side by side repel. This favours splitting into smaller domains, with an energy per edge that, for a static oxide permittivity near 20, can be comparable to the threshold above. A real interface may therefore pass through a fine mixture of S and R over a range of $x$, even when $w$ exceeds the threshold.

### What a device would show

The calculated barrier is a band alignment, whereas a current over or through it is governed by an apparent barrier. The estimates below show how the two differ; they do not predict a measurable leakage. With barriers this high and an oxide at least 15 nm thick, ideal emission at 300 K and 1 MV/cm is far below one electron per cm² per year for the parameters used here, so measured leakage would come from other paths, such as oxide defects. In a film of only a few nanometres, electrons can instead tunnel straight through to the far electrode, and that current can be measurable. Internal photoemission, in which light lifts electrons over the barrier, is a more direct probe. Take use at 300 K, a field $F=1$ MV/cm in the oxide, an optical relative permittivity of 4 and a tunnelling mass $m=0.2m_e$.

**Image force.** At distance $z$ from the metal, the barrier is reduced by $e^2/(16\pi\epsilon z)+eFz$, with $\epsilon$ the optical permittivity. The barrier top is where this reduction is least. Setting its derivative to zero gives $z^2=e/(16\pi\epsilon F)$; the two terms are then equal, and their sum is

$$\Delta\Phi_{\rm im}=e\sqrt{\frac{eF}{4\pi\epsilon}}=0.19\ \mathrm{eV}.$$

**Thermally assisted tunnelling.** Leave out the image force and let an electron enter a triangular barrier at energy $\delta$ below its top. The thermal and semiclassical tunnelling exponents add to

$$S(\delta)=\frac{\Phi-\delta}{kT}+\frac{4\sqrt{2m}}{3\hbar eF}\delta^{3/2}.$$

In an oxide thick enough that tunnelling straight to the far electrode is negligible, its minimum gives the dominant path. From $dS/d\delta=0$,

$$\frac1{kT}=\frac{2\sqrt{2m\delta}}{\hbar eF}\quad\Rightarrow\quad\delta=\frac{(\hbar eF)^2}{8m(kT)^2}=0.71\ \mathrm{eV}.$$

At this point the tunnelling term equals $2\delta/(3kT)$, so $kTS=\Phi-\delta/3$. The apparent lowering from the exponent alone is $\delta/3=0.24$ eV; summing over all entry energies raises it by somewhat less than 0.1 eV, equally for S and R. The two reductions are separate estimates and should not simply be added, because the image force also changes the tunnelling path. At this same field, each estimate is equal for S and R, so each leaves the 0.8 eV step in place, as long as this path carries the current. For the parameters used here that needs an oxide of about 17 nm or more. At 15 nm, tunnelling from the Fermi level straight to the far electrode already dominates for R and the apparent step falls to about 0.55 eV; at 10 nm it dominates for both terminations and the step is about 0.3 eV.

**Incomplete conversion.** Suppose a fraction $f=0.01$ of the area remains S after R becomes stable. Thermionic currents add, not barriers:

$$e^{-\Phi_{\rm app}/kT}=f e^{-\Phi_S/kT}+(1-f)e^{-\Phi_R/kT}.$$

At 300 K, $kT=0.02585$ eV and the first term dominates, so

$$\Phi_{\rm app}\approx\Phi_S-kT\ln f=2.6+0.12=2.72\ \mathrm{eV}.$$

The area average would be 3.39 eV. One per cent of S can therefore hide most of the step in a thermionic current, provided the patches are wide enough that the surrounding R regions do not raise the potential in front of them. For a circular patch at 1 MV/cm, with the image force left out, the extra barrier disappears at the centre once the radius reaches $(\Phi_R-\Phi_S)/(eF)=8$ nm. Nearer the edge some of it remains, so the patch must be wider still for the estimate to hold over most of its area.

For a real Au/HfO$_2$ contact, a gold work function near 5 eV and an oxide electron affinity somewhat above 2 eV make 2.6 eV a plausible barrier. The value 3.4 eV assumes a substantial additional interface dipole. The two interface energies are model inputs, not results for gold. Gate oxides are often only a few nanometres thick, while the tunnelling path above is $\delta/(eF)=7.1$ nm; in such a film the far electrode cuts the path short and the formula for $\delta$ no longer applies. As noted above, direct tunnelling takes over even in films about twice as thick as this path. Real films may also be amorphous or polycrystalline, with many local terminations instead of two. Finally, oxygen must be able to reach or leave the buried interface during the anneal. If it cannot, the earlier termination survives, and the equilibrium prediction can be wrong by the full 0.8 eV.
